\section*{Planar microcavity polaritons: limits, scaling and crossovers}

\textbf{Problem.} An exciton of InGaAs quantum wells couples to the photon mode of a planar $\lambda$ cavity. The splitting of the two branches at zero detuning is $W=$ 3.5 meV. Assumed model parameters are the exciton energy $E_x=$ 1.45 eV, the cavity index $n=$ 3.5 and the exciton translational mass $M=$ 0.3 $m_e$, with $m_e$ the free-electron mass. Find the branches, fractions and mass, reduce them to dimensionless form, derive the small and large regimes of each parameter, and locate the crossovers.

\textbf{Premises and conventions.} The response is linear and lossless. One photon mode couples to one exciton, with a coupling $W/2>0$ independent of the in-plane wave number $k$. The mirrors are ideal and have no penetration depth, and $n$ is independent of energy. The detuning is $D=E_c-E_x$, where $E_c$ and $E_x$ are taken at $k=0$. It is varied through $E_c$ at fixed $E_x$. Subscripts $L$ and $U$ denote the lower and upper branch; $|X|^2$ and $|C|^2$ are the exciton and photon fractions of the lower branch.

\subsection*{Part 1. Branches, fractions and mass (6 marks)}

The spacer of a $\lambda$ cavity has thickness $L$ equal to one wavelength in the medium, so $k_z=2\pi/L$. The photon energy is
\begin{equation}
E_c(k)=\frac{\hbar c}{n}\sqrt{k_z^2+k^2}
= E_c+\frac{\hbar^2k^2}{2m_c}+O(k^4),
\qquad m_c=\frac{n^2E_c}{c^2}.
\end{equation}
The mass follows from $E_c=\hbar ck_z/n$ and the curvature $\hbar c/(nk_z)=\hbar^2/m_c$. The parabolic form is used below unless the square root is named. With $E_x(k)=E_x+\hbar^2k^2/2M$, the Hamiltonian in the basis (photon, exciton) is
\begin{equation}
H(k)=\begin{pmatrix}E_c(k)&W/2\\ W/2&E_x(k)\end{pmatrix}.
\end{equation}
Its characteristic equation is $[E_c(k)-E][E_x(k)-E]=W^2/4$. At $k=0$ the roots are
\begin{equation}
E_{U,L}=\frac{E_c+E_x}{2}\pm\frac12\sqrt{D^2+W^2}.
\end{equation}
By the Hellmann--Feynman theorem, $|X|^2=\partial E_L/\partial E_x$ at fixed $E_c$ and $W$. Hence
\begin{equation}
|X|^2=\frac12\left(1+\frac{D}{\sqrt{D^2+W^2}}\right),\qquad |C|^2=1-|X|^2 .
\end{equation}
The upper branch has these two fractions interchanged. The same theorem with $k^2$ as parameter gives $dE_L/d(k^2)=|X|^2\hbar^2/2M+|C|^2\hbar^2/2m_c$. Defining the mass by the curvature at $k=0$,
\begin{equation}
\frac1{m_L}=\frac{|X|^2}{M}+\frac{|C|^2}{m_c},\qquad
\frac1{m_U}=\frac{|C|^2}{M}+\frac{|X|^2}{m_c}.
\end{equation}
Their sum is $1/m_L+1/m_U=1/M+1/m_c$ at every detuning.

\subsection*{Part 2. Dimensional analysis (4 marks)}

The seven quantities $E-E_x$, $D$, $W$, $k$, $\hbar$, $m_c$ and $M$ contain three independent dimensions. The Buckingham theorem therefore leaves four groups. For $M>m_c$ choose
\begin{equation}
\varepsilon=\frac{E-E_x}{W},\quad \delta=\frac DW,\quad r=\frac{m_c}{M},\quad
\kappa=\frac{k}{k_W},\quad k_W=\frac1\hbar\sqrt{\frac{2m_cW}{1-r}} .
\end{equation}
The unit $k_W$ is the wave number at which the difference of photon and exciton kinetic energies equals $W$. Thus $[E_c(k)-E_x(k)]/W=\delta+\kappa^2$, and the exciton kinetic energy is $W r\kappa^2/(1-r)$. The branches become
\begin{equation}
\varepsilon_{U,L}=\frac12\left[\delta+\kappa^2\pm\sqrt{1+(\delta+\kappa^2)^2}\,\right]
+\frac{r\kappa^2}{1-r}.
\end{equation}
At fixed $\delta$ and $r$, energies measured from $E_x$ scale as $W$ and wave numbers as $\sqrt{m_cW}$. The mass ratio $m_L/m_c$ depends on $\delta$ and $r$ alone.

For $D=0$ the model gives $m_cc^2=n^2E_x=$ 17.8 eV and $M/m_c=$ 8630. The length unit is $1/k_W=$ 560 nm.

\subsection*{Part 3. Small and large detuning or coupling (6 marks)}

At $k=0$ only the ratio $\delta=D/W$ enters the fractions. Small detuning at fixed $W$ and large coupling at fixed $D$ are therefore the same regime, $|\delta|\ll1$. Expanding the square root,
\begin{equation}
E_{U,L}=\frac{E_c+E_x}{2}\pm\left(\frac W2+\frac{D^2}{4W}\right)+\dots,\qquad
|X|^2=\frac12+\frac\delta2-\frac{\delta^3}{4}+\dots
\end{equation}
The opposite regime, $|\delta|\gg1$, covers large detuning and weak coupling. For $D>0$,
\begin{equation}
E_L=E_x-\frac{W^2}{4D}+\frac{W^4}{16D^3}-\dots,\qquad
|C|^2=\frac1{4\delta^2}-\frac3{16\delta^4}+\dots
\end{equation}
For $D<0$ the lower branch is photon-like, with $E_L=E_c-W^2/(4|D|)+\dots$ and $|X|^2=1/(4\delta^2)-\dots$. The weak-coupling shift is quadratic in $W$ at fixed $D\ne0$ but linear, $-W/2$, at $D=0$. The limits $D\to0$ and $W\to0$ thus cannot be interchanged in the expansion.

\textbf{Crossover.} The two forms of the branch splitting are $W+D^2/(2W)$ and $|D|+W^2/(2|D|)$. Exchanging $|D|$ and $W$ turns one into the other, and they meet at $|D|=W$. Both then give $3W/2$, whereas the splitting is $\sqrt2\,W$. The squared ratio of the first form to the full splitting is
\begin{equation}
\frac{(1+\delta^2/2)^2}{1+\delta^2}=1+\frac{\delta^4}{4(1+\delta^2)},
\end{equation}
which increases with $|\delta|$. By the exchange symmetry, the second form improves as $|\delta|$ grows. Using each form on its own side of the crossover therefore limits the relative error to its value at $|\delta|=1$, which is 6.07\%.

\subsection*{Part 4. Small and large wave number (7 marks)}

\textbf{Small $k$.} Differentiating $\varepsilon_L$ twice with respect to $\kappa^2$ gives
\begin{equation}
E_L(k)=E_L(0)+\frac{\hbar^2k^2}{2m_L}-\frac{W\kappa^4}{4(1+\delta^2)^{3/2}}+\dots
\end{equation}
The square root has branch points at $\kappa^2=-\delta\pm i$. The series therefore converges for $\kappa^2<\sqrt{1+\delta^2}$. In physical units, the limit is reached when the difference of photon and exciton kinetic energies equals the splitting $\sqrt{D^2+W^2}$ at $k=0$.

The square-root photon dispersion adds another quartic term. Let $T=\hbar^2k^2/2m_c$. Then $E_c(k)=E_c+T-T^2/(2E_c)+\dots$. At $D=0$ and $M\to\infty$, half of this correction enters the lower branch:
\begin{equation}
E_L(k)=E_x-\frac W2+\frac T2-\frac{T^2}{4W}-\frac{T^2}{4E_x}+\dots
\end{equation}
The ratio of the last term to the preceding one is $W/E_x=$ 0.241\%. In this regime the coupling, not the photon nonparabolicity, controls the leading departure from a parabola.

\textbf{Large $k$.} For $\delta+\kappa^2\gg1$,
\begin{equation}
\varepsilon_L=\frac{r\kappa^2}{1-r}-\frac1{4(\delta+\kappa^2)}
+\frac1{16(\delta+\kappa^2)^3}-\dots
\end{equation}
This is the exciton dispersion lowered by a weak-coupling shift.

\textbf{Mixing crossover.} For $\delta<0$ the fractions are equal at $\kappa^2=-\delta$. The lower branch is mainly photonic below this wave number and mainly excitonic above it. For $\delta>0$ it is mainly excitonic at every $k$.

\textbf{Inflection crossover.} Take $D=0$ and $M\to\infty$. Setting $d^2\varepsilon_L/d\kappa^2=0$ gives
\begin{equation}
(\kappa^4+1)^{3/2}=\kappa^6+3\kappa^2 .
\end{equation}
Both sides are positive, so squaring introduces no false root. The result is $3\kappa^8+6\kappa^4-1=0$, with one positive solution,
\begin{equation}
\kappa_i=\left(\frac2{\sqrt3}-1\right)^{1/4}.
\end{equation}
Its value is 0.627, so $1/k_i=$ 892 nm. In vacuum outside the cavity, conservation of in-plane wave number gives $\sin\theta=\hbar ck/E_L$. To leading order in $W/E_x$,
\begin{equation}
\sin\theta_i=\kappa_i n\sqrt{\frac{2W}{E_x}} .
\end{equation}
The corresponding angle is 8.77 degrees. At this order, $\sin\theta_i$ scales as $n\sqrt W$.

\textbf{Recoil crossover.} At $D=0$ the coupling lowers $E_L$, while exciton recoil raises it. The branch returns to $E_x$ when the characteristic equation gives $(\hbar^2k^2/2m_c)(\hbar^2k^2/2M)=W^2/4$, hence
\begin{equation}
k_M=\frac{\sqrt W\,(m_cM)^{1/4}}{\hbar},\qquad \kappa_M^2=\frac{1-r}{2\sqrt r}.
\end{equation}
Numerically, $1/k_M=$ 82.1 nm. Since $\hbar ck_M>E_x$, this state has no propagating wave in vacuum. Replacing the parabolic photon energy by the square root raises $k_M$ by 1.34\%. The leading relative increase is $T_M/(8E_x)$, with $T_M=W/(2\sqrt r)$. It follows from $T[T-T^2/(2E_x)]=T_M^2$, which gives $T=T_M[1+T_M/(4E_x)]$ to first order, and from $k\propto\sqrt T$.

\subsection*{Part 5. Regimes of the lower-branch mass (7 marks)}

Write the mass as
\begin{equation}
\frac{m_L}{m_c}=\frac1{|C|^2+r|X|^2}.
\end{equation}

\textbf{Mass ratio.} At fixed $\delta$, the heavy-exciton regime $r\to0$ gives
\begin{equation}
m_L=\frac{m_c}{|C|^2}\left(1-r\frac{|X|^2}{|C|^2}+\dots\right).
\end{equation}
At the other end of the interval, $r\to1$, the expansion is $m_L=m_c[1+(1-r)|X|^2+\dots]$. The dependence on detuning then disappears from $m_L/m_c$.

\textbf{Near resonance.} At $D=0$, $m_L=2m_c/(1+r)$, independent of $W$. A change of $E_c$ also changes $m_c$. Let $m_0=n^2E_x/c^2$, so that $m_c=m_0(1+\delta W/E_x)$. For $M\to\infty$,
\begin{equation}
m_L=2m_0\left[1+\left(1+\frac W{E_x}\right)\delta+\dots\right].
\end{equation}

\textbf{Far from resonance at fixed $m_c$.} For $\delta\to-\infty$, $m_L=m_c[1+(1-r)/(4\delta^2)+\dots]$. For positive $\delta\gg1$, inserting $|C|^2\simeq1/(4\delta^2)$ yields
\begin{equation}
m_L\simeq\frac{m_c}{r+1/(4\delta^2)} .
\end{equation}
When $r\ll1/(4\delta^2)$, this gives $m_L\simeq4\delta^2m_c$. In the opposite limit $m_L$ tends to $M$, with leading correction $m_L=M[1-(1-r)/(4r\delta^2)+\dots]$.

\textbf{Mass crossover.} The photon and exciton terms in $1/m_L$ are equal when $|C|^2/|X|^2=r$. Since $|C|^2/|X|^2=(\sqrt{1+\delta^2}-\delta)^2$,
\begin{equation}
\delta_*=\frac{1-r}{2\sqrt r},\qquad m_L(\delta_*)=\frac{M+m_c}{2}.
\end{equation}
At equal $r$ this is also $\kappa_M^2$: both crossovers occur at the same difference between photon and exciton energies. With $m_c$ evaluated at $E_c=E_x+D_*$, the condition is solved self-consistently by $D_*=$ 155 meV, or $D_*/W=$ 44.2. The mixing crossover at $D=0$ and the mass crossover are thus separate. Between them the state is mainly excitonic while its inverse mass is mainly photonic.

\subsection*{Part 6. Index, thickness and numerical table (5 marks)}

At fixed $E_c$, $m_c\propto n^2$. In the heavy-exciton limit this gives $k_W\propto n$ and $\delta_*\propto1/n$. Small $n$ therefore moves the mass crossover to larger detuning, and increasing $n$ towards $r=1$ moves $\delta_*$ to zero.

The spacer thickness obeys $L=hc/(nE_c)$. At resonance it is 244 nm. Differentiation gives $\delta E_c/E_c=-\delta L/L$ for small changes at fixed $n$. To first order, the crossover detuning $|D|=W$ corresponds to
\begin{equation}
|\delta L|=L\frac W{E_x},
\end{equation}
which equals 0.590 nm. A thinner spacer increases $D$ and makes the lower branch more excitonic.

The table gives the $k=0$ results of the model. The mass column includes the change of $m_c$ with $E_c$.

\begin{center}
\begin{tabular}{cccc}
$D/W$ & $E_x-E_L$ (meV) & $|X|^2$ & $m_Lc^2$ (eV)\\ \hline
$-2$ & 7.41 & 0.0528 & 18.7\\
$-1$ & 4.22 & 0.146 & 20.8\\
$0$ & 1.75 & 0.500 & 35.5\\
$1$ & 0.725 & 0.854 & 122\\
$2$ & 0.413 & 0.947 & 337
\end{tabular}
\end{center}

From $D=-2W$ to $D=2W$, the lower-branch mass increases by a factor of 18.1.